When a Surface Reconstruction Occupies an Interval of Chemical Potential

**1. Three candidates**

Suppose a surface can take up 0, 1 or 2 extra atoms per surface cell, at energies e₀, e₁ and e₂ per cell. The atoms come from a reservoir that charges the chemical potential μ for each. At fixed μ the stable surface has the lowest of the three grand potentials

Ω₀ = e₀,  Ω₁ = e₁ − μ,  Ω₂ = e₂ − 2μ.  (1)

The middle candidate beats the first if e₁ − μ < e₀, that is, if μ > e₁ − e₀. It beats the last if e₁ − μ < e₂ − 2μ, that is, if μ < e₂ − e₁. It is therefore the sole minimum for

e₁ − e₀ < μ < e₂ − e₁.  (2)

This range has non-zero length when e₁ − e₀ < e₂ − e₁, or

e₁ < (e₀ + e₂)/2.  (3)

In a plot of energy against number of atoms, the middle point must lie below the chord joining its neighbours. If it lies on the chord, (2) shrinks to one value of μ, where all three tie. If it lies above, the candidate is never stable, even if its energy is lower than e₀. The following sections extend the chord test to any finite list of candidates and to a limited range of μ.

**2. From slab energies to lines**

Take a film of a binary compound, here TaN, in equilibrium with its own bulk and with a source of nitrogen. A calculated slab has energy E, contains N_Ta and N_N atoms, and exposes m primitive (1×1) surface cells. With absolute chemical potentials ν_Ta and ν_N, its grand potential per cell is

Ω = (E − N_Ta ν_Ta − N_N ν_N)/m.  (4)

Bulk equilibrium leaves one of the two potentials free:

ν_Ta + ν_N = g,  (5)

where g is the energy of bulk TaN per formula unit. Let ε be half the ground-level energy of an N₂ molecule, zero-point motion included, and measure the nitrogen potential from it: ν_N = ε + μ. Putting ν_Ta = g − ν_N into (4) gives

mΩ = E − N_Ta g − (N_N − N_Ta)(ε + μ).  (6)

Hence each candidate i is a straight line,

Ω_i(μ) = e_i − n_i μ,  (7)

n_i = (N_N − N_Ta)/m,  e_i = [E − N_Ta g − (N_N − N_Ta)ε]/m.  (8)

The excess n_i is negative for a nitrogen-poor surface. Division by m puts reconstructions with different cells on one scale. The slab also has a bottom face. If that face is the same in all slabs, and the slabs are thick enough for the faces not to interact, it adds the same line to every Ω_i. It is subtracted here and cannot affect the ranking.

In (7), e_i and n_i do not depend on μ. At non-zero temperature e_i should be a free energy at that temperature. The pressure–volume terms of the solid are neglected. The surface energy is γ = Ω/A, with A the area of a 1×1 cell.

**3. The criterion over all μ**

Let the list be finite and the points (n_i, e_i) distinct. A mixture of the rivals of i is a set of weights w_j ≥ 0, j ≠ i, with

Σ w_j = 1,  Σ w_j n_j = n_i.  (9)

Physically it is a surface divided into large domains, with the energy of the domain walls neglected. Point i is a vertex of the lower convex hull when every such mixture has Σ w_j e_j > e_i. If no mixture can reach n_i, the condition holds trivially. The lowest point at the least n and the lowest point at the greatest n are always vertices, because only rivals with the same n, and therefore with higher e, can enter such a mixture.

**Stable implies vertex.** Two distinct lines (7) meet at one μ at most. A candidate that is stable over an interval of non-zero length is therefore the sole minimum somewhere in it. At such a μ, for any mixture obeying (9),

Σ w_j e_j − n_i μ = Σ w_j Ω_j(μ) > Ω_i(μ) = e_i − n_i μ.  (10)

Cancelling n_i μ gives Σ w_j e_j > e_i, so i is a vertex.

**Vertex implies stable.** Candidate i beats rival j when e_i − n_i μ < e_j − n_j μ, that is, when (n_j − n_i)μ < e_j − e_i. Dividing by n_j − n_i keeps the inequality for n_j > n_i and reverses it for n_j < n_i. All rivals with a different n are beaten when L_i < μ < U_i, where

L_i = max over n_j < n_i of (e_i − e_j)/(n_i − n_j),  (11)

U_i = min over n_k > n_i of (e_k − e_i)/(n_k − n_i).  (12)

If there is no rival on one side, that bound is infinite and the interval is not empty. Otherwise let j and k be the rivals that set L_i and U_i. The weights

w_j = (n_k − n_i)/(n_k − n_j),  w_k = (n_i − n_j)/(n_k − n_j)  (13)

satisfy (9). Since i is a vertex, e_i < w_j e_j + w_k e_k. Writing e_i as (w_j + w_k)e_i gives

w_j(e_i − e_j) < w_k(e_k − e_i).  (14)

Multiplying by n_k − n_j and then dividing by (n_k − n_i)(n_i − n_j), both positive, turns this into L_i < U_i. A rival with the same n is by itself a mixture, so it has the higher e and loses at every μ. Thus i is the sole minimum throughout L_i < μ < U_i.

The ends of the interval are the slopes of the hull edges that meet at i. The vertices at the least and greatest n have intervals that extend to infinity. A point inside an edge has L_i = U_i and ties at that one value.

The finite list matters. If disorder lets n vary continuously, with a smooth and strictly convex free energy f(n), minimizing f(n) − nμ gives μ = f′(n). Each composition inside the allowed range then occurs at one μ, and the intervals are replaced by a continuous change of coverage. Only the two end compositions, if the slope of f stays finite there, keep intervals of their own.

**4. A limited window and the lead of a phase**

Bulk phases restrict μ to a window a ≤ μ ≤ b with a < b. Metallic tantalum must not form, so ν_Ta ≤ g_Ta. By (5) this means ν_N ≥ g − g_Ta, and

a = g − g_Ta − ε,  (15)

which, for ground-level energies, is the formation energy of TaN from the metal and N₂. At non-zero temperature g and g_Ta are free energies, and a changes with them. The upper end is set by a nitrogen-rich phase or by the source.

A vertex of the plain hull may have its whole interval outside the window. The hull criterion survives if the limiting reservoirs are allowed to take part in the mixtures. Let s ≥ 0 atoms be bought at price b and t ≥ 0 atoms be sold at price a. Define M_i as the least value of

C = Σ w_j e_j + b s − a t,  (16)

subject to Σ w_j = 1 and Σ w_j n_j + s − t = n_i. Geometrically, two rays are added to the hull: one runs to the right with slope b, the other to the left with slope a. The claim is that

M_i − e_i = max over a ≤ μ ≤ b of F(μ),  F(μ) = min over j ≠ i of [Ω_j(μ) − Ω_i(μ)].  (17)

The left side will be called the lead of candidate i. To prove (17), insert e_j = Ω_j + n_j μ and e_i = Ω_i + n_i μ:

C − e_i = Σ w_j Ω_j − Ω_i + μ(Σ w_j n_j − n_i) + b s − a t.  (18)

The constraint makes the bracket equal to t − s, so

C − e_i = Σ w_j(Ω_j − Ω_i) + (b − μ)s + (μ − a)t.  (19)

In the window the last two terms are not negative, and the first is at least F(μ). No mixture therefore costs less than e_i plus the maximum of F. It remains to find one that costs just that. F is the lowest of several straight lines, and line j has slope n_i − n_j. Let μ* be a point where F is largest.

- If a < μ* < b, the lines that are lowest at μ* include one with slope ≥ 0 and one with slope ≤ 0. These are rivals with n_j ≤ n_i ≤ n_k. Mix them to reach n_i, with s = t = 0.
- If μ* = b, one of the lowest lines has slope ≥ 0, so n_j ≤ n_i. Take that rival and s = n_i − n_j. The factor b − μ* vanishes.
- If μ* = a, one of the lowest lines has slope ≤ 0, so n_j ≥ n_i. Take t = n_j − n_i. The factor μ* − a vanishes.

In each case (19) equals F(μ*), which proves (17).

A positive lead means that i is the sole minimum at some μ in the window and, because the lines are continuous, over an interval. Conversely, an interval of stability contains a μ with F > 0. So a candidate appears in the windowed diagram exactly when its lead is positive, that is, when it is a vertex of the hull with the two rays added. A zero lead is a tie. A negative lead gives the amount by which the candidate misses at its closest approach.

The lead also measures sensitivity to errors. If every e_j is wrong by at most δ, then M_i moves by at most δ, because the weights sum to one, and e_i moves by at most δ. A phase with a lead above 2δ cannot be lost. An error proportional to n acts differently. Replacing e_i by e_i + c n_i changes (7) to e_i − n_i(μ − c). All boundaries shift by c and the plain-hull vertices stay the same, though a fixed window may then cut the diagram elsewhere.

**5. Eight model terminations**

The candidates below are round model parameters, not calculated energies of TaN. The area A = 0.10 nm² is a rough value for rocksalt TaN(001). The window from a = −2.5 eV to b = 0 is a model choice; by (15), a form of TaN with a higher g has a higher a. The value −2.5 eV is close to the formation energy of the stable hexagonal form, so a rocksalt film would have a higher a; S2 below loses its interval once a reaches −2.0 eV. Here b = 0 is the N₂ reference, a convention and not a condensation limit. Energies and leads are in eV per cell, intervals in eV.

Name | n | e | lead | interval in window
S1 | −1.00 | 3.20 | −0.15 | none
S2 | −0.50 | 1.80 | 0.16 | −2.50 to −2.00
S3 | −0.25 | 1.34 | −0.04 | none
S4 | 0.00 | 0.80 | 0.12 | −2.00 to −1.20
S5 | 0.25 | 0.50 | 0.10 | −1.20 to −0.40
S6 | 0.50 | 0.40 | 0.00 | none
S7 | 0.75 | 0.30 | 0.10 | −0.40 to 0.00
S8 | 1.00 | 0.45 | −0.15 | none

For S5 the strictest rival on the left is S4, and (11) gives L = (0.50 − 0.80)/0.25 = −1.20 eV. On the right, S6 gives (0.40 − 0.50)/0.25 = −0.40 eV and S7 gives (0.30 − 0.50)/0.50 = −0.40 eV. The two agree because S5, S6 and S7 lie on one edge. At μ = −0.40 eV all three have Ω = 0.60 eV, and S6 is stable nowhere else.

S3 lies above the chord between S2 and S4, whose height at n = −0.25 is (1.80 + 0.80)/2 = 1.30 eV. It never appears, although its energy is 0.46 eV below that of S2, which does.

S1 and S8 are vertices of the plain hull, with intervals below −2.80 eV and above 0.60 eV, outside the window. The rays detect this. Starting from S2 and selling half an atom at −2.5 eV reaches n = −1 at 1.80 + 1.25 = 3.05 eV, which is 0.15 eV below S1. Starting from S7 and buying a quarter of an atom at zero price reaches n = 1 at 0.30 eV, which is 0.15 eV below S8.

The smallest positive lead is 0.10 eV, so independent errors below 0.05 eV per cell cannot remove a phase while the window stays fixed. This bound is sharp. If S5 is raised by 0.051 eV while S4 and S6 are lowered by as much, the lead of S5 becomes 0.100 − 0.102 < 0. Smaller errors can still add a phase: errors just above 0.02 eV can bring in S3, and an error of any size can bring in S6.

**6. From chemical potential to pressure**

For N ideal-gas molecules with single-molecule partition function q, the free energy is −kT ln(q^N/N!) ≈ −NkT[ln(q/N) + 1]. Its derivative with respect to N at fixed volume is −kT ln(q/N). Two nitrogen atoms share this value, and the volume per molecule is kT/p, so

μ = −(kT/2) ln{ [kT/(pλ³)] · [kT/(2B)] · 1/(1 − exp(−w/kT)) }.  (20)

Here λ = h/√(2πMkT) for molecular mass M, B = ħ²/(2I) for moment of inertia I, and w is the vibrational quantum. The factor 2 beside B accounts for the identical nuclei, and kT ≫ B is assumed. Energies are counted from the molecular ground level, as in the definition of ε. The pressure enters through (kT/2) ln p, so with a reference pressure p₀

p = p₀ exp{2[μ − μ(p₀)]/kT}.  (21)

At 900 K, kT = 0.0776 eV. Atoms of 14 u, a bond of 0.11 nm and w = 0.29 eV, all rough values, give μ = −1.076 eV at 10 Torr. The stable candidate is S5, with

Ω = 0.50 + 0.25 × 1.076 = 0.769 eV per cell,  (22)

or γ = 7.69 eV/nm² = 1.23 J/m². The boundary with S4 lies at

p = 10 Torr × exp[2(−1.20 + 1.076)/0.0776] ≈ 0.41 Torr.  (23)

At 10 Torr, S4 has Ω = 0.80 eV, only 0.03 eV above S5. The lead of 0.10 eV secures a place for S5 somewhere in the diagram; it does not secure S5 at this particular pressure. The boundary between S2 and S4 falls near 4.5 × 10⁻¹⁰ Torr. For that between S5 and S7, (21) gives about 4 × 10⁸ Torr. This is far outside the ideal-gas regime, so the number is not the pressure that a real gas would need; it shows only that the boundary lies far beyond low-pressure deposition. At this temperature S7 is thus out of reach of low-pressure deposition in equilibrium with N₂, although it lies inside the conventional window.

**7. What the fixed energies leave out**

**Vibrations.** Suppose each excess nitrogen atom brings three modes with a quantum of 50 meV. Their free energy at 900 K is

3[25 + 77.6 ln(1 − exp(−50/77.6))] meV ≈ −98 meV.  (24)

If it is the same for every excess atom, and is lost with every missing one, it is an energy proportional to n. It then shifts all boundaries by −98 meV without changing the plain-hull vertices. The boundary between S4 and S5 moves to −1.298 eV and its pressure falls from 0.41 to 0.033 Torr. Differences between candidates can change the hull itself. Modes stiffer by 10 per cent add 23 meV per atom, hence about 6 meV per cell for S5, small beside its lead.

**Disorder.** With one site per cell, a quarter of the sites occupied by vacancies and all arrangements equal in energy, the mixing entropy lowers the free energy by

−kT(¼ ln ¼ + ¾ ln ¾) ≈ 44 meV per cell.  (25)

This exceeds the 40 meV by which S3 misses the hull. The same estimate lowers a half-vacant S2 by kT ln 2 ≈ 54 meV, however, and so lowers the chord at S3 by 27 meV. A list of ordered structures cannot settle whether a disordered phase appears near the composition of S3 at 900 K; that takes the free energy as a function of composition.

**Domain walls.** Stripes of width 10 nm with a wall energy of 0.10 eV/nm cost 0.10 × 0.10/10 = 0.001 eV per cell. At fixed average composition n = 0.5 this 1 meV favours S6 over stripes of S5 and S7. At fixed μ it does not widen the tie, since a uniform S5 or S7 surface contains no walls.

**Competing nitrides.** Ta₂N and Ta₃N₅ can narrow the window or close it. The first must not form, so 2ν_Ta + ν_N ≤ g(Ta₂N), and (5) gives ν_N ≥ 2g − g(Ta₂N). For the second, 3ν_Ta + 5ν_N ≤ g(Ta₃N₅) gives ν_N ≤ [g(Ta₃N₅) − 3g]/2. These two bounds leave an interval only if 7g < 2g(Ta₂N) + g(Ta₃N₅). A metastable form of TaN may fail this condition; its diagram then has a meaning only while the competing nitrides are kept from forming. With an assumed window from −2.2 to −0.5 eV, S2, S4 and S5 remain and S7 drops out.

**The real film.** TaN serves as a diffusion barrier in copper wiring. That use calls for deposition well below 900 K, so the temperature here is high for it. Rocksalt TaN is also not the most stable form of the compound at low temperature, so a rocksalt film in equilibrium with its own bulk is at best metastable there. The g in (8) must still be that of the rocksalt form; with the g of another form, e_i would depend on the thickness of the slab. Chemical vapour deposition can also break the assumption that nitrogen from N₂ is the one exchanged species. N₂ dissociates slowly, the nitrogen may come from ammonia, and hydrogen or precursor fragments may stay on the surface. An offset of 0.1 eV in the effective μ changes a boundary pressure by a factor exp(0.2/0.0776) ≈ 13. Adsorbed hydrogen that stabilizes the rivals of S5 by less than 0.10 eV per cell cannot by itself remove S5. A gain of 0.10 eV on both S4 and S6 brings its lead to zero. A gain on one listed rival alone must reach 0.20 eV, on S4 or S6, since each enters the cheapest mixture with weight one half. If the hydrogen potential varies too, the diagram has two variables and the hull must be built in one more dimension. The intervals and pressures found here belong to the model and are not predictions for TaN; the full set of values is in the numerical output.

Values computed for the example and the checks

```
model energies; rough TaN(001) regime
cell area: 0.10 nm^2
window of mu_N: -2.50 to 0.00 eV
n: N atoms/cell; e and lead: eV/cell
S1: n=-1.00, e=3.20, lead=-0.150
S2: n=-0.50, e=1.80, lead=0.160
S3: n=-0.25, e=1.34, lead=-0.040
S4: n=0.00, e=0.80, lead=0.120
S5: n=0.25, e=0.50, lead=0.100
S6: n=0.50, e=0.40, lead=0.000
S7: n=0.75, e=0.30, lead=0.100
S8: n=1.00, e=0.45, lead=-0.150
stable mu_N intervals in eV: all mu | window
S1: -inf to -2.80 | none
S2: -2.80 to -2.00 | -2.50 to -2.00
S3: none | none
S4: -2.00 to -1.20 | -2.00 to -1.20
S5: -1.20 to -0.40 | -1.20 to -0.40
S6: none | none
S7: -0.40 to 0.60 | -0.40 to 0.00
S8: 0.60 to +inf | none
tie at mu_N = -0.40 eV: S5, S6, S7
grand potential at the tie: 0.60 eV/cell
temperature: 900 K; kT: 0.0776 eV
N2 input: atom 14.0 u, bond 0.11 nm
N2 vibrational quantum: 0.29 eV
N2 pressure: 10.0 Torr; mu_N: -1.076 eV
stable at growth: S5
its grand potential: 0.769 eV/cell
its surface energy: 7.69 eV/nm^2 = 1.232 J/m^2
N2 pressure at mu_N -2.00 eV: 4.50e-10 Torr
N2 pressure at mu_N -1.20 eV: 4.10e-01 Torr
N2 pressure at mu_N -0.40 eV: 3.74e+08 Torr
safe error bound: 0.050 eV/cell
surface mode quantum: 50 meV
vibrational shift of boundaries: -98.1 meV
S4/S5 boundary with this shift: -1.298 eV
its N2 pressure: 3.27e-02 Torr
10 percent mode stiffening: 23.0 meV per N atom
ideal mixing term T*S at filling 0.25: 43.6 meV/cell
S3 height above hull: 40.0 meV/cell
wall energy: 0.10 eV/nm; domain width: 10 nm
domain-wall cost: 1.00 meV/cell
narrower window: -2.20 to -0.50 eV
phases left in it: S2, S4, S5
```
